# Why interlacing two particle meshes cancels odd aliases: test program

```python
"""Interlaced particle-mesh electrostatics.

Result under test: if mesh structure factors from two cubic grids, offset by
half a cell diagonal, are averaged, every alias k + G m with m1+m2+m3 odd
cancels. Averaged energies instead keep the squared odd part.
Symbols: L box edge, K mesh points per edge, h = L/K, G = 2 pi/h,
p B-spline order, l integer wavevector (k = 2 pi l/L), q charge in units of e,
S(k) = sum q exp(-i k.r), alpha Ewald splitting parameter.
Grid offsets are in units of h; lengths in nm, energies in eV.
"""
import numpy as np
from math import comb, factorial
from scipy import constants as const
from scipy.special import erfc

spacing, cells, displacement = 0.29, 6, 0.025
L = cells * spacing
K, p, alpha = 16, 4, 4.0
temperature = 1000.0
polarizability = 0.003          # nm^3, rough chloride value
e2_eps0 = const.e / const.epsilon_0 * 1e9      # e^2/epsilon_0 in eV nm
coulomb = e2_eps0 / (4 * np.pi)
prefactor = e2_eps0 / L**3
modes = np.arange(-(K // 2 - 1), K // 2)
A, B, EDGE = (0, 0, 0), (0.5, 0.5, 0.5), (0.5, 0, 0)

sites = np.array(list(np.ndindex(cells, cells, cells)))
q = 1.0 - 2.0 * (sites.sum(axis=1) % 2)
lattice = sites * spacing
rng = np.random.default_rng(7)
pos = lattice + displacement * rng.standard_normal(lattice.shape)


def outer3(x, y, z):
    return x[:, None, None] * y[None, :, None] * z[None, None, :]


def particle_sum(x, y, z, charge):
    """Sum over particles of charge times a product of three axis factors."""
    xy = (x[:, None, :] * y[None, :, :]).reshape(-1, x.shape[1])
    return (xy @ (charge * z).T).reshape(len(x), len(y), len(z))


def gather(values, x, y, z):
    """Contract a three-index array with the axis factors of each particle."""
    part = np.tensordot(x.T, values, axes=1)
    return np.einsum('jbc,bj,cj->j', part, y, z)


def waves(r, axis_modes):
    return [np.exp(-2j * np.pi / L * np.outer(axis_modes[a], r[:, a]))
            for a in range(3)]


def kernel(l, split):
    k = 2 * np.pi * l / L
    k2 = k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2
    safe = np.where(k2 > 0, k2, 1)
    return np.where(k2 > 0, np.exp(-k2 / (4 * split**2)) / safe, 0)


def direct_reciprocal(r, l, split):
    """Reciprocal energy and forces by explicit sums, without a mesh."""
    w = waves(r, [l] * 3)
    S = particle_sum(*w, q)
    g = kernel(l, split)
    energy = 0.5 * prefactor * np.sum(g * abs(S)**2)
    k = 2 * np.pi * l / L
    force = np.empty_like(r)
    for a in range(3):
        shape = [1, 1, 1]
        shape[a] = -1
        term = 1j * g * k.reshape(shape) * S.conj()
        force[:, a] = prefactor * q * gather(term, *w).real
    return energy, force


def bspline(u, order):
    total = sum((-1)**i * comb(order, i)
                * np.maximum(u + order / 2 - i, 0)**(order - 1)
                for i in range(order + 1)) / factorial(order - 1)
    return np.where(abs(u) < order / 2, total, 0)


def weights(x, size, order, offset):
    """Spline weights on one axis and their derivative in particle position."""
    u = np.arange(size)[:, None] + offset - x[None, :] * size / L
    u = u - size * np.round(u / size)
    slope = bspline(u + 0.5, order - 1) - bspline(u - 0.5, order - 1)
    return bspline(u, order), -size / L * slope


def transfer(size, order, offset):
    return outer3(*[np.sinc(modes / size)**order
                    * np.exp(2j * np.pi * modes * s / size) for s in offset])


def mesh_factor(r, size, order, offset):
    w = [weights(r[:, a], size, order, offset[a])[0] for a in range(3)]
    transform = np.fft.fftn(particle_sum(*w, q))
    return (transform[np.ix_(modes, modes, modes)]
            / transfer(size, order, offset))


g_mesh = kernel(modes, alpha)


def factor_energy(S):
    return 0.5 * prefactor * np.sum(g_mesh * abs(S)**2)


def mesh_force(S, r, size, order, offset):
    spectrum = np.zeros((size,) * 3, complex)
    spectrum[np.ix_(modes, modes, modes)] = (
        g_mesh * S / transfer(size, order, offset).conj())
    potential = np.fft.ifftn(spectrum).real * size**3
    pairs = [weights(r[:, a], size, order, offset[a]) for a in range(3)]
    force = np.empty_like(r)
    for a in range(3):
        w = [pairs[b][1 if a == b else 0] for b in range(3)]
        force[:, a] = -prefactor * q * gather(potential, *w)
    return force


def mesh_method(r, size, order, offsets):
    """Return results averaged at the end, and results of the mean factor."""
    factors = [mesh_factor(r, size, order, s) for s in offsets]
    mean = sum(factors) / len(factors)
    e_results = np.mean([factor_energy(S) for S in factors])
    f_results = np.mean([mesh_force(S, r, size, order, s)
                         for S, s in zip(factors, offsets)], axis=0)
    f_factor = np.mean([mesh_force(mean, r, size, order, s)
                        for s in offsets], axis=0)
    return e_results, f_results, factor_energy(mean), f_factor


# Alias series from exact structure factors against actual mesh transforms.
m = np.arange(-40, 41)
parity = (m[:, None, None] + m[None, :, None] + m[None, None, :]) % 2


def alias_ratio(l, order):
    denominator = np.where(m == 0, 1, l + m * K)
    ratio = np.where(m == 0, 1.0, (1 - 2 * (m % 2)) * l / denominator)
    return ratio**order


worst_series, largest_odd = 0.0, 0.0
for order in (3, 4):
    S_a, S_b, S_edge = [mesh_factor(pos, K, order, s) for s in (A, B, EDGE)]
    for l in ((4, 0, 0), (5, 4, 2), (7, -6, 3)):
        idx = tuple(v + K // 2 - 1 for v in l)
        exact = particle_sum(*waves(pos, [v + m * K for v in l]), q)
        terms = outer3(*[alias_ratio(v, order) for v in l]) * exact
        even, odd = terms[parity == 0].sum(), terms[parity == 1].sum()
        deviations = [abs(S_a[idx] - even - odd),
                      abs((S_a[idx] + S_b[idx]) / 2 - even),
                      abs((S_a[idx] + S_edge[idx]) / 2
                          - terms[m % 2 == 0].sum())]
        worst_series = max(worst_series, *deviations)
        largest_odd = max(largest_odd, abs(odd))
        power = (abs(S_a[idx])**2 + abs(S_b[idx])**2) / 2
        assert abs(power - abs(even)**2 - abs(odd)**2) < 1e-3 * (power + 1)
assert worst_series < 1e-3
assert largest_odd > 0.1

# Mean square alias error for one charge moved uniformly through a mesh cell.
u = np.arange(16) / 16


def one_charge(l, offset):
    axes = []
    for v, s in zip(l, offset):
        w = weights(u * L / K, K, p, s)[0]
        phase = np.exp(-2j * np.pi * v
                       * (np.arange(K)[:, None] + s - u) / K)
        axes.append((w * phase).sum(axis=0) / np.sinc(v / K)**p)
    return outer3(*axes)


rms_rows = []
for l in ((2, 2, 2), (4, 0, 0), (4, 4, 4), (7, 0, 0), (7, 7, 7)):
    squares = outer3(*[alias_ratio(v, p)**2 for v in l])
    squares[40, 40, 40] = 0
    series = np.array([squares.sum(), squares[parity == 0].sum()])
    a, b = one_charge(l, A), one_charge(l, B)
    sampled = np.array([np.mean(abs(a - 1)**2),
                        np.mean(abs((a + b) / 2 - 1)**2)])
    assert np.allclose(sampled, series, rtol=2e-3, atol=1e-16)
    rms_rows.append((l, *np.sqrt(sampled)))

# Energies and forces of the thermally displaced crystal.
e_ref, f_ref = direct_reciprocal(pos, modes, alpha)


def rms(x):
    return np.sqrt(np.mean(x**2))


def force_error(force):
    return 1000 * rms(force - f_ref)


one_a = mesh_method(pos, K, p, [A])
one_b = mesh_method(pos, K, p, [B])
edge = mesh_method(pos, K, p, [A, EDGE])
diagonal = mesh_method(pos, K, p, [A, B])
finer = mesh_method(pos, 20, p, [A])
higher = mesh_method(pos, K, p + 1, [A])
error_a, error_b = one_a[1] - f_ref, one_b[1] - f_ref
correlation = (np.sum(error_a * error_b)
               / np.sqrt(np.sum(error_a**2) * np.sum(error_b**2)))
assert correlation < -0.5
assert force_error(diagonal[1]) < 0.5 * force_error(one_a[1])
assert force_error(diagonal[3]) < 0.5 * force_error(one_a[1])
assert force_error(edge[1]) > force_error(diagonal[1])

# Forces must be gradients of the corresponding mesh energies.
step = 3e-5
plus, minus = pos.copy(), pos.copy()
plus[0, 0] += step
minus[0, 0] -= step
for offsets, result in (([A], one_a), ([A, B], diagonal)):
    up = mesh_method(plus, K, p, offsets)
    down = mesh_method(minus, K, p, offsets)
    for i in (0, 2):
        slope = -(up[i] - down[i]) / (2 * step)
        assert abs(slope - result[i + 1][0, 0]) < 1e-5
up = direct_reciprocal(plus, modes, alpha)[0]
down = direct_reciprocal(minus, modes, alpha)[0]
assert abs(-(up - down) / (2 * step) - f_ref[0, 0]) < 1e-5


# Full Ewald sum, used to size effects outside the mesh comparison.
def ewald(r, split):
    d = r[:, None, :] - r[None, :, :]
    d -= L * np.round(d / L)
    dist = np.sqrt((d**2).sum(axis=2))
    np.fill_diagonal(dist, 1.0)
    pair = erfc(split * dist) / dist
    radial = (pair / dist**2 + 2 * split / np.sqrt(np.pi)
              * np.exp(-(split * dist)**2) / dist**2)
    np.fill_diagonal(pair, 0)
    np.fill_diagonal(radial, 0)
    e_k, f_k = direct_reciprocal(r, np.arange(-13, 14), split)
    energy = (e_k + 0.5 * coulomb * q @ pair @ q
              - coulomb * split / np.sqrt(np.pi) * np.sum(q**2))
    field = f_k / q[:, None] + coulomb * np.einsum('ij,ijc,j->ic',
                                                   radial, d, q)
    return energy, field


total, field = ewald(pos, alpha)
total_other, field_other = ewald(pos, 5.0)
assert abs(total - total_other) < 5e-3
assert np.max(abs(field - field_other)) < 1e-3
perfect = ewald(lattice, alpha)[0]
assert abs(perfect - ewald(lattice, 5.0)[0]) < 5e-3
madelung = -perfect / (len(q) / 2) * spacing / coulomb
repulsion = madelung * coulomb / (6 * spacing**2)
field_squared = np.mean((field[q < 0]**2).sum(axis=1))
induced = 0.5 * polarizability * field_squared / coulomb
f_long = direct_reciprocal(pos, np.arange(-13, 14), alpha)[1]
even_lengths = [np.sqrt(i*i + j*j + k*k) for i in range(3)
                for j in range(3) for k in range(3)
                if (i + j + k) % 2 == 0 and i + j + k > 0]

print(f"ions: {len(q)}; spacing: {spacing:.2f} nm; box edge: {L:.2f} nm")
print(f"rms displacement per axis, input: {displacement:.3f} nm")
print(f"mesh points per edge K: {K}; spline order p: {p}")
print(f"mesh spacing h: {L/K:.5f} nm; G: {2*np.pi*K/L:.3f} 1/nm")
print(f"Ewald alpha: {alpha:.1f} 1/nm; largest |l_a| kept: {modes.max()}")
print(f"nearest surviving alias vector / G: {min(even_lengths):.5f}")
print(f"largest odd alias sum in series test: {largest_odd:.4f} (charge e)")
print(f"largest mesh-series deviation: {worst_series:.1e} (charge e)")
print("rms relative alias error of one charge: one grid, averaged factor")
for l, single_rms, averaged_rms in rms_rows:
    print(f"  l={l}: {single_rms:.3e}, {averaged_rms:.3e} (no unit)")
print(f"direct reciprocal energy: {e_ref:.6f} eV")
print(f"energy error, grid A: {1000*(one_a[0]-e_ref):.4f} meV")
print(f"energy error, grid B: {1000*(one_b[0]-e_ref):.4f} meV")
print(f"energy error, mean energy: {1000*(diagonal[0]-e_ref):.4f} meV")
print(f"energy error, mean factor: {1000*(diagonal[2]-e_ref):.4f} meV")
print(f"rms direct reciprocal force component: {rms(f_ref):.4f} eV/nm")
print("rms force-component errors:")
print(f"  grid A: {force_error(one_a[1]):.4f} meV/nm")
print(f"  grid B: {force_error(one_b[1]):.4f} meV/nm")
print(f"  edge offset, mean forces: {force_error(edge[1]):.4f} meV/nm")
print(f"  diagonal, mean forces: {force_error(diagonal[1]):.4f} meV/nm")
print(f"  diagonal, mean factor: {force_error(diagonal[3]):.4f} meV/nm")
print(f"  one grid, K=20, p=4: {force_error(finer[1]):.4f} meV/nm")
print(f"  one grid, K=16, p=5: {force_error(higher[1]):.4f} meV/nm")
print(f"correlation of A and B force errors: {correlation:.5f} (no unit)")
gain = force_error(one_a[1]) / force_error(diagonal[1])
print(f"error reduction, mean forces versus grid A: {gain:.2f} times")
gain = force_error(one_a[1]) / force_error(diagonal[3])
print(f"error reduction, mean factor versus grid A: {gain:.2f} times")
print(f"mesh points, two K=16 grids: {2*K**3}; one K=20 grid: {20**3}")
print(f"weights per ion, two p=4: {2*p**3}; one p=5: {(p+1)**3}")
print(f"rms wavevector-truncation force: {1000*rms(f_long-f_ref):.4f} meV/nm")
print(f"Madelung constant from perfect lattice: {madelung:.5f} (no unit)")
print(f"neglected repulsion per contact: {repulsion:.3f} eV/nm")
print(f"rms full field at negative ions: {np.sqrt(field_squared):.3f} V/nm")
print(f"rough chloride polarizability, input: {polarizability:.3f} nm^3")
print(f"neglected induced energy per chloride: {1000*induced:.2f} meV")
thermal = const.k * temperature / const.e * 1000
print(f"thermal energy at {temperature:.0f} K: {thermal:.2f} meV")
print("no test failed")
```

Running it gives:

```
ions: 216; spacing: 0.29 nm; box edge: 1.74 nm
rms displacement per axis, input: 0.025 nm
mesh points per edge K: 16; spline order p: 4
mesh spacing h: 0.10875 nm; G: 57.776 1/nm
Ewald alpha: 4.0 1/nm; largest |l_a| kept: 7
nearest surviving alias vector / G: 1.41421
largest odd alias sum in series test: 2.8327 (charge e)
largest mesh-series deviation: 6.2e-05 (charge e)
rms relative alias error of one charge: one grid, averaged factor
  l=(2, 2, 2): 7.693e-04, 4.011e-05 (no unit)
  l=(4, 0, 0): 1.246e-02, 4.443e-04 (no unit)
  l=(4, 4, 4): 2.158e-02, 8.151e-04 (no unit)
  l=(7, 0, 0): 3.661e-01, 6.240e-03 (no unit)
  l=(7, 7, 7): 6.771e-01, 2.323e-01 (no unit)
direct reciprocal energy: 17.496381 eV
energy error, grid A: 10.5726 meV
energy error, grid B: -6.9052 meV
energy error, mean energy: 1.8337 meV
energy error, mean factor: -0.1529 meV
rms direct reciprocal force component: 2.8870 eV/nm
rms force-component errors:
  grid A: 18.3995 meV/nm
  grid B: 18.2494 meV/nm
  edge offset, mean forces: 14.6891 meV/nm
  diagonal, mean forces: 1.5753 meV/nm
  diagonal, mean factor: 1.4973 meV/nm
  one grid, K=20, p=4: 8.4842 meV/nm
  one grid, K=16, p=5: 5.2396 meV/nm
correlation of A and B force errors: -0.98525 (no unit)
error reduction, mean forces versus grid A: 11.68 times
error reduction, mean factor versus grid A: 12.29 times
mesh points, two K=16 grids: 8192; one K=20 grid: 8000
weights per ion, two p=4: 128; one p=5: 125
rms wavevector-truncation force: 0.0091 meV/nm
Madelung constant from perfect lattice: 1.74756 (no unit)
neglected repulsion per contact: 4.987 eV/nm
rms full field at negative ions: 10.167 V/nm
rough chloride polarizability, input: 0.003 nm^3
neglected induced energy per chloride: 107.67 meV
thermal energy at 1000 K: 86.17 meV
no test failed
```
